**Inertia in a wafer film: the reduced Reynolds number**

The program tests that inertia in a thin film scales with \(Re^*=Re\,h/L\), where \(Re=\rho Uh/\mu\), \(h\) is the exit gap, \(L\) the wafer length, \(U\) the pad speed, and \(\rho\) and \(\mu\) are the slurry density and viscosity. It solves the nonlinear thin-film equation by collocation and asserts that the inertial pressure agrees with the derived first-order formula within 3 % of its peak, for gap ratios 1.5 and 1.8; the printed differences are 0.01 %. It also solves the full Navier–Stokes equations for inflow in a wedge and asserts that film numbers 1, 10 and 100, with the product of film number and angle fixed at 0.1, each agree with the predicted rise in pressure gradient within 2 % of that rise. A further assertion requires a rise above 50 % for film number 100 at an angle of 0.1 rad, and the output shows 122 %. The load without inertia and a round-wafer solver are asserted against closed forms. For the example, \(Re=30\) and \(Re^*=0.003\), and for a pad sliding in a straight line under a fixed wafer, inertia within the film changes the load by about 0.01 %. On a platen turning at 60 rpm, centrifugal inertia in the same film matters more: it lowers the load of a round wafer by about 0.4 %, or by about 1.3 % if the wafer spins with the platen. The program doesn't compute these two values; it prints only a rough centrifugal pressure scale, which is well above the actual change in mean pressure. The remaining output sizes neglected effects from rough inputs, among them side leakage, edge pressure, pad compression and flow around asperities.

## Check in Python

```python
"""
Result under test: inertia in a thin film under a wafer is governed by
  reduced number = film number * gap / length,  film number = rho U h / mu,
and not by the film number alone.
Symbols: U pad speed, h exit gap, L wafer length, r inlet gap / exit gap,
H local gap / h, X = x/L, s = height / local gap, q flux / (U h),
P pressure / (mu U L / h^2).  The pad (s=0) moves, the wafer (s=1) is fixed.
First-order pressure: P = P0 + reduced * P1, with P1 in closed form below.
A wedge flow that solves the full Navier-Stokes equations is a second check.
"""
import numpy as np
from scipy.integrate import quad
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve


def chebyshev(n):
    """Nodes on [0,1], derivative matrix, matrix of integrals from 0."""
    k = np.arange(n + 1)
    x = (1 - np.cos(np.pi * k / n)) / 2
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c = c * (-1.0) ** k
    D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(n + 1))
    D = D - np.diag(D.sum(axis=1))
    J = np.zeros((n + 1, n + 1))
    J[1:, 1:] = np.linalg.inv(D[1:, 1:])
    return x, D, J


def newton(residual, z, unit):
    """Newton iteration, Jacobian by complex step, rows and columns scaled."""
    for _ in range(25):
        f = residual(z)
        jac = np.empty((len(z), len(z)))
        for i in range(len(z)):
            zc = z.astype(complex)
            zc[i] += 1e-30j * unit[i]
            jac[:, i] = residual(zc).imag / 1e-30
        rows = np.abs(jac).max(axis=1)
        step = np.linalg.solve(jac / rows[:, None], -f / rows)
        z = z + unit * step
        if np.abs(step).max() < 1e-9:
            return z
    raise AssertionError("Newton iteration did not converge")


# 13 points along the wafer resolve the steep 1/H^3 pressure gradient
NX, NS = 12, 10
X, DX, JX = chebyshev(NX)
S, DS, JS = chebyshev(NS)


def solve_film(reduced, r):
    """Nonlinear thin-film equation, zero pressure at both edges.
    The equation is imposed at the inlet too: smooth film, no entry layer."""
    H = (r - (r - 1) * X)[:, None]
    m = (NX + 1) * (NS - 1)

    def fields(z):
        u = np.zeros((NX + 1, NS + 1), dtype=z.dtype)
        u[:, 0] = 1
        u[:, 1:-1] = z[:m].reshape(NX + 1, NS - 1)
        stream = H * (u @ JS.T)
        convection = u * (DX @ u) - (DX @ stream) * (u @ DS.T) / H
        viscous = (u @ (DS @ DS).T) / H**2
        return stream, convection, viscous

    def residual(z):
        stream, convection, viscous = fields(z)
        slope, q = z[m:-1], z[-1]
        momentum = reduced * convection + slope[:, None] - viscous
        return np.concatenate([momentum[:, 1:-1].ravel(),
                               stream[:, -1] - q, [JX[-1] @ slope]])

    start = np.concatenate([np.tile(1 - S[1:-1], NX + 1),
                            np.zeros(NX + 1), [0.5]])
    z = newton(residual, start, np.ones(len(start)))
    _, convection, viscous = fields(z)
    P = JX @ z[m:-1]
    force_ratio = reduced * np.abs(convection).max() / np.abs(viscous).max()
    return P, JX[-1] @ P, z[-1], force_ratio


def gap_integral(x, r):
    """Integral of H^-3 from the inlet to x for a linear gap."""
    H = r - (r - 1) * x
    return (H**-2 - r**-2.0) / (2 * (r - 1))


def first_order_pressure(x, r):
    """Derived inertial pressure P1, zero at both edges."""
    q = r / (1 + r)

    def E(H):
        return (-27 * q**2 / H**2 + 3 * q / H - 5 * np.log(H)) / 35
    q1 = (E(1.0) - E(r)) / (12 * gap_integral(1.0, r))
    return E(r - (r - 1) * x) - E(r) - 12 * q1 * gap_integral(x, r)


def load_without_inertia(r):
    return 6 / (r - 1)**2 * (np.log(r) - 2 * (r - 1) / (r + 1))


# Moving pad: nonlinear solution against the derived pressure
small = 0.01
pressure_errors = []
for r_test in (1.5, 1.8):
    P_zero, W_zero, q_zero, _ = solve_film(0.0, r_test)
    P_small, _, _, _ = solve_film(small, r_test)
    assert abs(W_zero / load_without_inertia(r_test) - 1) < 1e-5
    assert abs(q_zero - r_test / (1 + r_test)) < 1e-6
    derived = first_order_pressure(X, r_test)
    measured = (P_small - P_zero) / small
    error = np.abs(measured - derived).max() / np.abs(derived).max()
    pressure_errors.append(error)
    # the remainder is of second order in the reduced number
    assert error < 0.03, error


# Wedge: radial speed nu F(theta)/r solves F'' + 4F + F^2 = K exactly
def wedge_gradient(R, angle):
    """K divided by its thin-film value; R = flux/nu, negative for inflow."""
    t, D, J = chebyshev(24)
    D2 = D @ D / angle**2

    def residual(z):
        F = np.zeros(len(t), dtype=z.dtype)
        F[1:-1] = z[:-1]
        balance = D2 @ F + 4 * F + F**2 - z[-1]
        return np.append(balance[1:-1], angle * (J[-1] @ F) - R)
    K_film = -12 * R / angle**3
    start = np.append(6 * t[1:-1] * (1 - t[1:-1]) * R / angle, K_film)
    unit = np.append(np.full(len(t) - 2, abs(R) / angle), abs(K_film))
    return newton(residual, start, unit)[-1] / K_film


def wedge_inertia(R, angle):
    return wedge_gradient(R, angle) / wedge_gradient(-1e-6, angle) - 1


wedge_cases = [(1.0, 0.1), (10.0, 0.01), (100.0, 0.001)]
wedge_rises = [wedge_inertia(-R, a) for R, a in wedge_cases]
wedge_prediction = 9 / 70 * 0.1
for rise in wedge_rises:
    assert abs(rise / wedge_prediction - 1) < 0.02, rise
steep_rise = wedge_inertia(-100.0, 0.1)
assert steep_rise > 0.5


# Side leakage: Reynolds equation on a round wafer of unit diameter
def disc_load(r, n=101):
    x = np.linspace(-0.5, 0.5, n)
    d = x[1] - x[0]
    inside = x[:, None]**2 + x[None, :]**2 < 0.25 - 1e-12
    number = -np.ones((n, n), dtype=int)
    number[inside] = np.arange(inside.sum())
    A = lil_matrix((inside.sum(), inside.sum()))

    def cube(xx):
        return (r - (r - 1) * (xx + 0.5))**3
    for i, j in np.argwhere(inside):
        row = number[i, j]
        total = 0.0
        for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1)):
            weight = cube(x[i] + di * d / 2) / d**2
            col = number[i + di, j + dj]
            if col >= 0:
                A[row, col] = weight
            else:
                # zero pressure lies on the circle, a fraction of a cell away
                along, across = (x[i], x[j]) if di else (x[j], x[i])
                weight *= d / (np.sqrt(0.25 - across**2) - abs(along))
            total += weight
        A[row, row] = -total
    source = np.full(inside.sum(), -6 * (r - 1))
    return spsolve(A.tocsr(), source).mean()


tilt = 1e-3
# for small tilt P = 6 tilt (1/4 - radius^2)/4, whose disc mean is 6 tilt/32
# tolerance: grid error at the edge and first-order terms in the tilt
assert abs(disc_load(1 + tilt) / (6 * tilt / 32) - 1) < 0.02

# Worked example in SI units: rough values for a hydroplaning 300 mm wafer
rho, mu, U, L, h, r = 1000.0, 1.0e-3, 1.0, 0.30, 30e-6, 1.5
platen_rpm, asperity_length = 60.0, 100e-6
pad_modulus, pad_thickness, heat_capacity = 10e6, 2e-3, 4200.0
transition_number = 1000.0

film_number = rho * U * h / mu
reduced = film_number * h / L
scale = mu * U * L / h**2
P_ex, W_ex, q_ex, force_ratio = solve_film(reduced, r)
W0 = load_without_inertia(r)
W1 = quad(lambda x: first_order_pressure(x, r), 0, 1)[0]
relative_coefficient = W1 / W0
_, W_tenth, _, _ = solve_film(0.1, r)
change_tenth = W_tenth / W0 - 1
assert abs(change_tenth / (0.1 * relative_coefficient) - 1) < 0.3
assert force_ratio < reduced

gap_one = np.sqrt(mu * L / (rho * U))
film_number_one = rho * U * gap_one / mu
disc_pressure = disc_load(r) * scale
ram = 0.5 * rho * U**2
ram_share = quad(lambda x: 1 - gap_integral(x, r) / gap_integral(1.0, r),
                 0, 1)[0]
omega = 2 * np.pi * platen_rpm / 60
profile_weight = quad(lambda s: 6 * s * (1 - s) * (1 - s)**2, 0, 1)[0]
centrifugal = profile_weight * rho * U * omega * L
compression = disc_pressure / pad_modulus * pad_thickness
heating = 2 * mu * U * L / (h**2 * rho * heat_capacity)
unsteady = rho * omega * h**2 / mu
local_number = film_number * h / asperity_length

print(f"slurry density {rho:.0f} kg/m3, viscosity {mu*1e3:.1f} mPa s")
print(f"pad speed {U:.1f} m/s, wafer length {L*1e3:.0f} mm")
print(f"exit gap {h*1e6:.0f} um, inlet gap {r*h*1e6:.0f} um, ratio {r:.1f}")
print(f"film number at exit gap {film_number:.1f}")
print(f"gap over length {h/L:.2e}")
print(f"reduced number {reduced:.2e}")
print(f"inertial force density rho U^2/L {rho*U**2/L:.3e} N/m3")
print(f"viscous force density mu U/h^2 {mu*U/h**2:.3e} N/m3")
print(f"peak inertia / peak viscous force, solved film {force_ratio:.2e}")
print(f"pressure scale mu U L/h^2 {scale/1e3:.1f} kPa")
print(f"flux q without inertia {r/(1+r):.4f}, solved film {q_ex:.4f}")
print(f"scaled mean pressure W0 {W0:.5f}")
print(f"inertial coefficient W1 {W1:.5f}, W1/W0 {relative_coefficient:.4f}")
print(f"mean pressure of wide wafer {W0*scale/1e3:.2f} kPa")
print(f"load change by inertia, formula {reduced*relative_coefficient:.2e}")
print(f"load change by inertia, solved film {W_ex/W0-1:.2e}")
print(f"load change at reduced number 0.1: solved {change_tenth:.2e}, "
      f"formula {0.1*relative_coefficient:.2e}")
for r_test, error in zip((1.5, 1.8), pressure_errors):
    print(f"gap ratio {r_test}: P1 formula error {100*error:.2f} % of peak "
          f"at reduced number {small}")
for (R, a), rise in zip(wedge_cases, wedge_rises):
    print(f"wedge film number {R:.0f}, angle {a} rad: rise {100*rise:.3f} %")
print(f"wedge first-order prediction {100*wedge_prediction:.3f} %")
print(f"wedge film number 100, angle 0.1 rad: rise {100*steep_rise:.0f} %")
print(f"gap where reduced number is one {gap_one*1e3:.3f} mm")
print(f"film number at that gap {film_number_one:.0f}")
print("Neglected effects (rough inputs)")
print(f"round wafer mean pressure {disc_pressure/1e3:.2f} kPa, "
      f"ratio to wide wafer {disc_pressure/(W0*scale):.3f}")
print(f"edge ram pressure rho U^2/2 {ram:.0f} Pa")
print(f"its share in wide-wafer load {100*ram*ram_share/(W0*scale):.2f} %")
print(f"ram / round-wafer mean pressure {100*ram/disc_pressure:.2f} %")
print(f"platen speed {platen_rpm:.0f} rpm, "
      f"centrifugal pressure scale {centrifugal:.0f} Pa")
print(f"centrifugal scale / round-wafer pressure "
      f"{100*centrifugal/disc_pressure:.2f} %")
print(f"pad modulus {pad_modulus/1e6:.0f} MPa, "
      f"thickness {pad_thickness*1e3:.0f} mm")
print(f"pad compression {compression*1e6:.2f} um, "
      f"{100*compression/h:.1f} % of exit gap")
print(f"slurry heat capacity {heat_capacity:.0f} J/(kg K), "
      f"viscous heating {heating:.3f} K")
print(f"unsteady number rho omega h^2/mu {unsteady:.2e}")
print(f"asperity length {asperity_length*1e6:.0f} um, "
      f"local reduced number {local_number:.1f}")
print(f"inlet film number {r*film_number:.0f}, "
      f"rough turbulence threshold {transition_number:.0f}")
assert r * film_number < transition_number
print("no test failed")
```

Printed output:

```
slurry density 1000 kg/m3, viscosity 1.0 mPa s
pad speed 1.0 m/s, wafer length 300 mm
exit gap 30 um, inlet gap 45 um, ratio 1.5
film number at exit gap 30.0
gap over length 1.00e-04
reduced number 3.00e-03
inertial force density rho U^2/L 3.333e+03 N/m3
viscous force density mu U/h^2 1.111e+06 N/m3
peak inertia / peak viscous force, solved film 6.53e-04
pressure scale mu U L/h^2 333.3 kPa
flux q without inertia 0.6000, solved film 0.6000
scaled mean pressure W0 0.13116
inertial coefficient W1 0.00440, W1/W0 0.0336
mean pressure of wide wafer 43.72 kPa
load change by inertia, formula 1.01e-04
load change by inertia, solved film 1.01e-04
load change at reduced number 0.1: solved 3.36e-03, formula 3.36e-03
gap ratio 1.5: P1 formula error 0.01 % of peak at reduced number 0.01
gap ratio 1.8: P1 formula error 0.01 % of peak at reduced number 0.01
wedge film number 1, angle 0.1 rad: rise 1.290 %
wedge film number 10, angle 0.01 rad: rise 1.285 %
wedge film number 100, angle 0.001 rad: rise 1.285 %
wedge first-order prediction 1.286 %
wedge film number 100, angle 0.1 rad: rise 122 %
gap where reduced number is one 0.548 mm
film number at that gap 548
Neglected effects (rough inputs)
round wafer mean pressure 16.52 kPa, ratio to wide wafer 0.378
edge ram pressure rho U^2/2 500 Pa
its share in wide-wafer load 0.69 %
ram / round-wafer mean pressure 3.03 %
platen speed 60 rpm, centrifugal pressure scale 565 Pa
centrifugal scale / round-wafer pressure 3.42 %
pad modulus 10 MPa, thickness 2 mm
pad compression 3.30 um, 11.0 % of exit gap
slurry heat capacity 4200 J/(kg K), viscous heating 0.159 K
unsteady number rho omega h^2/mu 5.65e-03
asperity length 100 um, local reduced number 9.0
inlet film number 45, rough turbulence threshold 1000
no test failed
```
